\section*{Why vapour HF etching of oxide can slow on heating}

\section{Which energy belongs in the rate law}

A simulation of vapour HF etching needs an activation energy for its Arrhenius factor. Suppose a calculation supplies the barrier $E_s$ that an adsorbed reacting pair must climb. Inserting $E_s$ directly is right if the coverages are held fixed. If the gas pressures are held fixed, as in a reactor with controlled partial pressures, the adsorption heats must also enter. In the example below, the first choice predicts that heating from 300 to 340~K multiplies the etch rate by 12. The second predicts that the rate falls to a quarter.

The overall reaction is
\begin{equation}
\mathrm{SiO_2+4\,HF\rightarrow SiF_4+2\,H_2O}.
\end{equation}
Water also helps HF attack the oxide. The model takes as its slow step the reaction of an adsorbed HF with an adsorbed water on a neighbouring site. Each slow event removes one SiO$_2$ unit, later steps are fast, and the helping water is returned. With $\beta=1/k_BT$ and $r$ the number of events per site and second, the apparent activation energy is
\begin{equation}
E_{\rm app}=-\left(\frac{\partial\ln r}{\partial\beta}\right)_{p_H,p_W},
\label{def}
\end{equation}
where $H$ and $W$ denote HF and water. A negative value means that the rate falls on heating.

\section{First contribution: arrival and departure}

For a gas of density $n=p/k_BT$, the flux onto a surface is $n$ times the mean velocity towards it, counting inward-moving molecules only:
\begin{equation}
n\int_0^\infty v\sqrt{\frac{m}{2\pi k_BT}}\,e^{-mv^2/2k_BT}\,dv
=n\sqrt{\frac{k_BT}{2\pi m}}
=\frac{p}{\sqrt{2\pi mk_BT}} .
\end{equation}
If every molecule that strikes an empty site sticks, and there are $N_s$ sites per area, the arrival and departure rates per site are
\begin{equation}
a_i=\frac{p_i}{N_s\sqrt{2\pi m_ik_BT}},\qquad
d_i=\nu_d e^{-\beta q_i}.
\label{ad}
\end{equation}
The desorption energy $q_i$ is positive, and the prefactor $\nu_d$ is taken as constant. At fixed pressure $a_i\propto\beta^{1/2}$, so
\begin{equation}
\frac{\partial\ln a_i}{\partial\beta}=\frac{k_BT}{2},\qquad
\frac{\partial\ln d_i}{\partial\beta}=-q_i .
\end{equation}
The ratio $x_i=a_i/d_i$ therefore obeys
\begin{equation}
\frac{\partial\ln x_i}{\partial\beta}=Q_i,\qquad
Q_i=q_i+\frac{k_BT}{2}.
\label{Q}
\end{equation}
$Q_i$ is the isosteric heat: keeping $x_i$, and hence the coverage, constant requires $d\ln p_i/d\beta=-Q_i$. The pressure must rise on heating to keep the molecules in place.

\section{Second contribution: how full the surface is}

Take one species first, with reaction much slower than desorption. Balancing $a(1-\theta)=d\,\theta$ gives $\theta=x/(1+x)$. Then
\begin{equation}
\frac{\partial\ln\theta}{\partial\beta}
=\left(1-\frac{x}{1+x}\right)\frac{\partial\ln x}{\partial\beta}
=(1-\theta)Q .
\end{equation}
For $r=k_s\theta$ with $k_s=\nu_se^{-\beta E_s}$ and constant $\nu_s$, definition (\ref{def}) gives
\begin{equation}
E_{\rm app}=E_s-(1-\theta)Q .
\label{one}
\end{equation}
On a nearly empty surface the full heat is subtracted. On a full surface nothing is subtracted, because slight heating hardly changes the number of adsorbed molecules. The sign changes at $\theta=1-E_s/Q$, provided $E_s<Q$.

For HF and water sharing the same sites, let $\theta_0$ be the empty fraction. The balances $a_i\theta_0=d_i\theta_i$ give $\theta_i=x_i\theta_0$, and the fractions sum to one, so
\begin{equation}
\theta_0=\frac{1}{1+x_H+x_W},\qquad
\theta_i=\frac{x_i}{1+x_H+x_W}.
\label{theta}
\end{equation}
Differentiating with the help of (\ref{Q}),
\begin{align}
\frac{\partial\ln\theta_0}{\partial\beta}
&=-\frac{x_HQ_H+x_WQ_W}{1+x_H+x_W}
=-(\theta_HQ_H+\theta_WQ_W),\\
\frac{\partial\ln\theta_i}{\partial\beta}
&=Q_i-(\theta_HQ_H+\theta_WQ_W).
\end{align}
If the sites do not interact, the chance of finding HF on one site and water on a chosen neighbour is $\theta_H\theta_W$. Counting factors for the neighbours are absorbed in $\nu_s$, so
\begin{equation}
r=k_s\theta_H\theta_W .
\label{rate}
\end{equation}
Adding the three logarithmic derivatives and reversing the sign gives
\begin{equation}
E_{\rm app}=E_s-(Q_H+Q_W)+2(\theta_HQ_H+\theta_WQ_W).
\label{main}
\end{equation}
The factor 2 arises because each of the two coverages contains the same site-blocking term.

At low coverage the last term vanishes and
\begin{equation}
E_{\rm app}\rightarrow E_s-q_H-q_W-k_BT .
\label{low}
\end{equation}
When the layer is full, $\theta_H+\theta_W=1$, and (\ref{main}) becomes
\begin{equation}
E_{\rm app}\rightarrow E_s+(\theta_H-\theta_W)(Q_H-Q_W),
\end{equation}
which is close to $E_s$ when the two heats are similar.

\section{What a negative value means}

At low coverage $\theta_i\simeq x_i$, and (\ref{ad}) and (\ref{rate}) give
\begin{equation}
r\simeq\frac{\nu_s a_Ha_W}{\nu_d^2}\,
e^{-\beta(E_s-q_H-q_W)} .
\label{gas}
\end{equation}
The exponent contains the energy of the transition state measured from the two free gas molecules. Adsorption takes the pair down by $q_H+q_W$, and reaction takes it up by $E_s$. If the climb is smaller than the descent, the transition state lies below the gas. No individual barrier is negative: each adsorbed pair still has to gain $E_s$, and heating helps it do so. Heating also empties the surface, and this second effect wins. In the example below, the small factor in front of the exponential keeps the rate modest. On strong cooling (\ref{gas}) ceases to hold, because the sites fill.

\section{Weighing the contributions at 300 K}

The example uses 5~Torr HF, 1~Torr water, $q_H=0.40$~eV, $q_W=0.45$~eV and $E_s=0.55$~eV. The prefactors are $\nu_d=10^{15}$~s$^{-1}$ and $\nu_s=10^{13}$~s$^{-1}$, with 5 sites per nm$^2$. The energies and prefactors are rough model choices, not computed properties of silica.

The ratios of arrival to departure are
\begin{equation}
x_H=\frac{4.534\times10^6}{1.907\times10^8}=0.0238,\qquad
x_W=\frac{9.557\times10^5}{2.756\times10^7}=0.0347 .
\end{equation}
Equation (\ref{theta}) then gives $\theta_H=0.0225$ and $\theta_W=0.0328$. With $k_s=5760$~s$^{-1}$ the event rate is $r=4.24$~s$^{-1}$ per site. The oxide contains 22.05 SiO$_2$ units per nm$^3$, so the etch rate is
\begin{equation}
4.24\times\frac{5.0}{22.05}\times60\simeq58\ \mathrm{nm/min}.
\end{equation}

The terms of (\ref{main}) are, in eV,
\begin{equation}
E_{\rm app}=0.550-(0.413+0.463)+0.049=-0.277 .
\end{equation}
The adsorption heats outweigh the barrier by 0.326~eV, and site blocking returns 0.049~eV. Results at the same pressures and higher temperatures are:

\begin{center}
\begin{tabular}{ccccc}
$T$ (K) & $\theta_H$ & $\theta_W$ & nm/min & $E_{\rm app}$ (eV)\\
300 & 0.0225 & 0.0328 & 58 & $-0.277$\\
320 & 0.0086 & 0.0111 & 28 & $-0.310$\\
340 & 0.0036 & 0.0042 & 14 & $-0.322$\\
360 & 0.0016 & 0.0017 & 7.7 & $-0.328$
\end{tabular}
\end{center}

Between 300 and 340~K, $k_s$ grows by a factor of 12.2, while $\theta_H\theta_W$ shrinks to 0.0203 of its value. Their product is 0.25. Had the pressures been raised to hold both coverages fixed, the factor 12.2 would have remained.

These rates come from steady balances that include the HF consumed and the water produced. Reaction removes only $4\times10^{-6}$ as much adsorbed HF as desorption does at 300~K, so quasi-equilibrium is well satisfied. Slopes of these balances were tested against (\ref{main}) at four temperatures from 260 to 360~K, with both pressures at 0.01, 1 and 10 times the chosen values. They agreed within $3\times10^{-4}$~eV.

\section{When heating helps again}

Setting (\ref{main}) to zero locates the turning point:
\begin{equation}
2(\theta_HQ_H+\theta_WQ_W)=Q_H+Q_W-E_s .
\end{equation}
For the example this occurs at 265~K, where the rate peaks at about 139~nm/min. Below that temperature the sites are crowded enough for heating to help. The peak is an extrapolation of the model: the water pressure there is roughly 0.4 of saturation, against 0.04 at 300~K, and layers beyond the first can no longer be dismissed. These ratios refer to pure water; with HF present, a mixed liquid can form at a lower water pressure. (The simpler estimate in the program, with a constant heat of vaporization, gives 0.31 and 0.034.)

Two changes at 300~K reverse the sign. Raising $E_s$ to 1.00~eV at fixed pressures gives $E_{\rm app}=+0.17$~eV. Keeping $E_s=0.55$~eV but multiplying both pressures by 100 gives $+0.43$~eV. The second case is formal, since water would condense, but it shows that crowding alone can restore ordinary Arrhenius behaviour.

\section{Third contribution: reaction competing with desorption}

If reaction is not slow, the one-species balance is $a(1-\theta)=(d+k_s)\theta$, and
\begin{equation}
r=k_s\theta=\frac{k_sa}{a+d+k_s}\simeq\frac{k_sa}{d+k_s}
\qquad(a\ll d+k_s).
\end{equation}
Differentiating each factor,
\begin{align}
E_{\rm app}
&=E_s-\frac{k_BT}{2}-\frac{d\,q+k_sE_s}{d+k_s}\nonumber\\
&=-\frac{k_BT}{2}+(E_s-q)\frac{d}{d+k_s}.
\end{align}
For $k_s\ll d$ this is the low-coverage limit of (\ref{one}). For $k_s\gg d$ nearly every arriving molecule reacts, and only the weak temperature dependence of the arrival rate remains.

A separate case at 300~K and very low pressure, with $q=0.55$~eV, $E_s=0.43$~eV and $k_s/d=1.04$ gives $-0.072$~eV, compared with $-0.133$~eV if quasi-equilibrium were assumed. For $E_s<q$ and a sparse layer, competition weakens the negative slope without reversing it. At 5~Torr this more strongly bound species would cover most of the sites, and the apparent activation energy would be positive.

\section{Fourth contribution: attraction between adsorbates}

Hydrogen-bonding molecules attract one another. Let each occupied neighbouring pair of sites gain an energy $w$, while $E_s$ stays fixed. An arrangement with $n_H$ HF molecules, $n_W$ waters and $c$ contacts has weight
\begin{equation}
\mathcal W=x_H^{n_H}x_W^{n_W}e^{\beta wc},\qquad
\frac{\partial\ln\mathcal W}{\partial\beta}
=G=n_HQ_H+n_WQ_W+wc .
\end{equation}
Let $b=1$ if a chosen pair of neighbouring sites holds HF and water in that order, and $b=0$ otherwise. Since $\langle b\rangle=\sum\mathcal Wb/\sum\mathcal W$,
\begin{equation}
\frac{\partial\ln\langle b\rangle}{\partial\beta}
=\frac{\langle bG\rangle}{\langle b\rangle}-\langle G\rangle,
\qquad
E_{\rm app}=E_s-\bigl(\langle G\rangle_{\rm pair}-\langle G\rangle\bigr).
\end{equation}
The subscript means an average over arrangements that contain the pair. What is subtracted is the extra heat bound on the surface when a reactive pair is present. For $w=0$ the other sites are unaffected, and the bracket reduces to $Q_H+Q_W-2(\theta_HQ_H+\theta_WQ_W)$, in agreement with (\ref{main}).

With attraction, a pair also gathers companions, whose heats count too. Summing all arrangements of a periodic 12-site lattice at 300~K with $w=0.02$~eV gives $E_{\rm app}\simeq-0.54$~eV at a total coverage of 0.074. The direct attraction within the pair accounts for 0.02~eV of the change from $-0.28$~eV; the adsorption heat of the companions, about half a molecule per pair, accounts for 0.24~eV and their additional contacts for 0.024~eV, while increased site blocking returns 0.017~eV. Going from 9 to 12 sites moved the result by 0.017~eV, and on much larger lattices it settles near $-0.52$~eV.

With $w=0.05$~eV the same lattice is 99\% full and $E_{\rm app}\simeq+0.55$~eV. Attraction therefore strengthens the negative slope while the layer stays sparse, and removes it once the layer is nearly full. Both strengths are well below that of a typical hydrogen bond, about 0.2~eV. With an attraction of that size and the same adsorption heats, the model layer would be full at 300~K, so a sparse layer has to be established for a real surface, not assumed.

\section{Comparison with a real release etch}

Vapour HF is used to remove sacrificial oxide from beneath micromechanical parts, typically near room temperature or mildly warmed, at roughly Torr to tens of Torr of HF. Rates of tens to hundreds of nm/min are a reasonable rough range. The example's 58~nm/min lies within it, but this does not validate the chosen energies, since the prefactors were chosen as well. The 360~K entry is warmer than I would take as typical.

The result is sensitive to the assumption of independent adsorbates: the two attraction strengths above move $E_{\rm app}$ from $-0.28$ to about $-0.52$ or $+0.55$~eV. These values are not bounds: at strengths between the two, while the layer is filling, the model gives much more negative values. On large lattices $E_{\rm app}$ is about $-5$~eV at $w=0.036$~eV, where a third of the sites are covered, and it is still negative at a coverage of 0.8. Gas transport matters less here. Across a 1~cm gap with a rough diffusivity of 1.5~cm$^2$/s, as for a total gas pressure near 100~Torr, the HF pressure drops by 3.5\% and product water raises the water pressure by 8.8\%, both evaluated at the undisturbed rate. At low coverage $r\propto p_Hp_W$, so the rate rises by about 5\%. Narrow passages under a released part can trap more water. The model also omits association of HF in the gas and the non-ideal condensation of HF--water mixtures. Real vapour etching is commonly described as taking place in an adsorbed or condensed film containing water, which thins on heating. The sparse-layer pair model illustrates how adsorption heats enter the rate law, but it is not shown here to be the mechanism in a real reactor.

In this model, then, cooling speeds up etching when the pressures are fixed, the layer is sparse and the adsorption heats exceed the barrier by more than site blocking returns. Cooling far enough to fill or condense the layer takes the process outside those conditions. The numerical output gives the remaining values.

\section*{Computed values}
\begin{verbatim}
HF and water pressures: 5.0, 1.0 Torr
Desorption energies HF, water: 0.40, 0.45 eV
Surface barrier Es: 0.55 eV
Prefactors desorption, reaction: 1.0e+15, 1.0e+13 1/s
Site density: 5.0 per nm^2
Oxide density: 2.20 g/cm^3
SiO2 units per volume: 22.05 per nm^3
kT at 300 K: 0.02585 eV
Arrival per site at 300 K, HF: 4.534e+06 1/s
Arrival per site at 300 K, water: 9.557e+05 1/s
Desorption rate at 300 K, HF: 1.907e+08 1/s
Desorption rate at 300 K, water: 2.756e+07 1/s
Reaction constant k_s at 300 K: 5.760e+03 1/s
Events per site at 300 K: 4.239 1/s
T (K), theta_HF, theta_water, etch rate (nm/min), E_app (eV):
  300  0.02247  0.03276  57.67  -0.2770
  320  0.00858  0.01109  28.18  -0.3102
  340  0.00359  0.00417  14.33  -0.3224
  360  0.00164  0.00173  7.73  -0.3280
300 to 340 K, factor in k_s: 12.218
300 to 340 K, factor in theta_HF*theta_water: 0.02034
300 to 340 K, factor in etch rate: 0.2485
Isosteric heats at 300 K, HF, water: 0.4129, 0.4629 eV
Transition state relative to gas: -0.300 eV
Low-coverage limit of E_app at 300 K: -0.3259 eV
Coverage correction at 300 K: 0.0489 eV
E_app at 300 K with Es = 1.00 eV: 0.1730 eV
E_app at 300 K, pressures x100 (formal): 0.4300 eV
Temperature of greatest rate: 264.8 K
Greatest rate: 138.7 nm/min
Fast-reaction case, q, Es: 0.55, 0.43 eV
Fast-reaction case, k_s/d: 1.037
Fast-reaction case, E_app: -0.0718 eV
Same case if quasi-equilibrium held: -0.1329 eV
HF used by reaction / HF desorbed, 300 K: 3.96e-06
Gas gap: 1.0 cm; diffusivity: 1.5 cm^2/s (rough)
HF pressure drop across gap, 300 K: 3.51 %
Water pressure rise across gap, 300 K: 8.78 %
Water pressure/saturation at 300 K: 0.034 (rough)
Water pressure/saturation at rate peak: 0.313 (rough)
Attraction 0.02 eV, 300 K: coverage 0.074, E_app -0.5449 eV
  shift from 9 to 12 lattice sites: 0.0172 eV
Attraction 0.05 eV, 300 K: coverage 0.991, E_app 0.5453 eV
  shift from 9 to 12 lattice sites: 0.0011 eV
\end{verbatim}
